# Removing the artificial attachment resistance from phase-field models of moving steps

A phase-field model replaces each atomic step by a smooth front of width $W$, so that no step has to be tracked. If its time constant is chosen by the obvious rule, the steps can move too fast. For the step train treated below, $W=2$ nm gives a velocity 6.9 % above the sharp-step value, and a 100 nm meander decays 13.7 % too quickly. Halving $W$ only about halves these errors. The cause is a spurious, negative attachment resistance proportional to $W$. It can be calculated once and removed.

## The sharp problem for a straight train

Let $u$ be the adatom coverage above equilibrium, $D$ the diffusivity, $\tau_s$ the adatom lifetime before desorption and $F$ the net flux, that is, deposition minus equilibrium desorption. In the Burton-Cabrera-Frank (BCF) picture a terrace obeys

$$u_t=D\nabla^2u-\frac{u}{\tau_s}+F .$$

A step moving at velocity $v$ towards its lower terrace obeys

$$u=d_0\kappa+\beta v,\qquad v=D(u'_{\rm ahead}-u'_{\rm behind}).$$

Here $d_0$ is the capillary length, $\kappa$ the curvature (positive for an island) and $\beta$ the attachment resistance. The coverage is taken as continuous across the step, $D$ as equal on both sides, and noise is left out.

For straight steps a distance $L$ apart, diffusion is fast compared with step motion, so drop $u_t$. With $x_s=\sqrt{D\tau_s}$ and $u_\infty=F\tau_s$, the terrace solution with $u=\beta v$ at both edges is

$$u=u_\infty-(u_\infty-\beta v)\frac{\cosh[(x-L/2)/x_s]}{\cosh(L/2x_s)} .$$

Its slope at $x=0$ is $(u_\infty-\beta v)\tanh(L/2x_s)/x_s$, and the slope at $x=L$ is opposite. The two edges feed a step equally, so $v=2D(u_\infty-\beta v)\tanh(L/2x_s)/x_s$. Solving for $v$,

$$v=\frac{u_\infty}{\beta+R},\qquad R=\frac{x_s}{2D}\coth\frac{L}{2x_s}.$$

Attachment and diffusion act as resistances in series.

Take $D=2000$ nm²/s, $\tau_s=0.3$ s, $F=0.1$ monolayer (ML) per second, $L=50$ nm and $\beta=0.001$ s/nm. Then $x_s=24.5$ nm, $u_\infty=0.03$ ML and $R=0.00795$ s/nm, so $v=0.03/0.00895=3.35$ nm/s. Keeping the step's motion in the diffusion equation changes this by less than 0.01 %.

## The smooth step

Let $\phi$ be the surface height in monolayers. The model is

$$\tau\phi_t=W^2\nabla^2\phi-\frac{\sin2\pi\phi}{2\pi}+\lambda u\,(1-\cos2\pi\phi),$$

$$u_t=D\nabla^2u-\frac{u}{\tau_s}+F-\phi_t .$$

Integer heights are stable terraces. The last term removes one adatom from the terrace for each atom built into the crystal.

At rest, with $u=0$, a straight step satisfies $W^2\phi''=\sin(2\pi\phi)/2\pi$. Multiply by $\phi'$ and integrate from the flat terrace:

$$\frac{W^2\phi'^2}{2}=\frac{1-\cos2\pi\phi}{4\pi^2}=\frac{\sin^2\pi\phi}{2\pi^2}.$$

For a step descending towards positive $x$ the root is $\phi'=-\sin(\pi\phi)/(\pi W)$. With $s=x/W$ its solution is

$$\phi_0=\frac2\pi\arctan e^{-s},\qquad \phi_0'=-\frac{\operatorname{sech}s}{\pi W},$$

because $\sin\pi\phi_0=2e^{-s}/(1+e^{-2s})=\operatorname{sech}s$. It follows that $1-\cos2\pi\phi_0=2\operatorname{sech}^2s$.

Now let the step move slowly, so $\phi_t=-v\phi'$, and write $\phi=\phi_0+\phi_1$ with $\phi_1$ small. To first order

$$W^2\phi_1''-\cos(2\pi\phi_0)\phi_1=-v\tau\phi_0'-2\lambda u\operatorname{sech}^2s .$$

Multiply by $\phi_0'$ and integrate over $x$. Two integrations by parts move the operator on the left onto $\phi_0'$. It gives zero there, as differentiating the profile equation shows. The right side must therefore integrate to zero:

$$v\tau\int\phi_0'^2dx=\lambda\int u\,w(s)\,ds,\qquad w=\frac2\pi\operatorname{sech}^3s .$$

Since $\int\operatorname{sech}^3s\,ds=\pi/2$, $w$ is a normalized weight. The left integral is $\int\operatorname{sech}^2s\,ds/(\pi^2W)=a_1/W$, with $a_1=2/\pi^2$. Hence

$$\langle u\rangle_w=\frac{a_1\tau}{\lambda W}\,v .$$

The front responds to a weighted average of $u$ across its width. The obvious rule identifies this average with the coverage at a sharp step and sets $\beta=a_1\tau/(\lambda W)$.

## What the front samples

The sink is smeared as well: atoms are incorporated with the normalized density $\rho(s)=\operatorname{sech}(s)/\pi$. A unit sharp sink in each period lowers the steady coverage by

$$g(r)=\frac{x_s}{2D}\frac{\cosh[(L/2-|r|)/x_s]}{\sinh(L/2x_s)},\qquad |r|<L/2 .$$

This solves $Dg''-g/\tau_s=0$ away from the sink, and its slope jumps by $-1/D$ there, as a unit sink requires. For small $r$,

$$g(r)=R\left(1+\frac{r^2}{2x_s^2}\right)-\frac{|r|}{2D}+\dots$$

Superpose the sinks, each of strength $v\rho(s')ds'$, and average the result with $w(s)$:

$$\langle u\rangle_w=u_\infty-v\left[R\left(1+\frac{r_2W^2}{2x_s^2}\right)-\frac{a_2W}{D}\right],$$

$$a_2=\frac12\iint w(s)\rho(s')|s-s'|\,ds\,ds',\qquad r_2=\iint w(s)\rho(s')(s-s')^2ds\,ds' .$$

The $a_2$ term is the artificial resistance. A sharp sink depletes the very point at which the step reads the coverage. A smooth front reads, on average, some distance from where it consumes, and finds more adatoms.

To evaluate $a_2$, define $H(s)=\frac12\int\rho(s')|s-s'|ds'$. Then $H''=\rho$, $H'(0)=0$ by symmetry, and $H'(s)=\int_0^s\rho\,ds'=\frac12-\phi_0(s)$. At the centre $H(0)=\frac1\pi\int_0^\infty s\operatorname{sech}s\,ds=2G/\pi$, where $G$ is Catalan's constant. Therefore

$$a_2=\frac{2G}{\pi}+\int w(s)\int_0^s\left(\tfrac12-\phi_0\right)ds'\,ds=0.5831+0.0668=0.6499 .$$

Quadrature also gives $r_2=2.935$.

Equating the two expressions for $\langle u\rangle_w$ gives

$$u_\infty=v\left[\frac{a_1\tau}{\lambda W}-\frac{a_2W}{D}+R\left(1+\frac{r_2W^2}{2x_s^2}\right)\right].$$

Comparison with $u_\infty=v(\beta+R)$ shows that the model's attachment resistance is, to order $W$,

$$\beta=\frac{a_1\tau}{\lambda W}-\frac{a_2W}{D}.$$

The distortion $\phi_1$ is itself of order $W$ at fixed $\beta$ and $d_0$, so it could have spoiled this result. Symmetry prevents that. In the straight train $u$ is even about the step at this level, so $\phi_1$ is even too. In the next order of the projection, $\phi_1^2$ and $u\phi_1$ come multiplied by $\sin2\pi\phi_0$, which is odd, and by the even $\phi_0'$; they integrate to zero. So does $\phi_1'\phi_0'$. The altered sink, $-v\phi_1'$, is odd and drops out of the average with the even $w$. What remains is of order $W^2$.

## The example by hand

The capillary length is $d_0=0.0995$ nm. The next section shows that it fixes $\lambda=a_1W/d_0$, so that $a_1\tau/(\lambda W)=\tau d_0/W^2$. At $W=2$ nm, $\lambda=4.07$. The obvious rule gives

$$\tau=\frac{\beta W^2}{d_0}=\frac{0.001\times4}{0.0995}=0.0402\ {\rm s}.$$

The artificial resistance is $-0.6499\times2/2000=-0.00065$ s/nm, so about two thirds of the intended $\beta$ is lost. The quadratic factor is $1+2.935\times4/(2\times600)=1.0098$. The predicted velocity is

$$v=\frac{0.03}{0.001-0.00065+0.00795\times1.0098}=3.58\ {\rm nm/s}.$$

The full nonlinear travelling wave also has $v=3.58$ nm/s.

The cure is to add the missing resistance to $\tau$:

$$\tau=\frac{4\times(0.001+0.00065)}{0.0995}=0.0663\ {\rm s}.$$

The $a_2$ terms cancel and the travelling wave has $v=3.323$ nm/s, 0.85 % below the BCF value. For the small $\beta$ used here, nearly all of the remaining relative error comes from the quadratic term:

$$\frac{\delta v}{v}\simeq-\frac{R}{\beta+R}\,\frac{r_2W^2}{2x_s^2}.$$

At $W=0.5$ nm this is $-0.888\times2.935\times0.25/1200=-0.054$ %, as computed. At larger $\beta$ the other terms of order $W^2$, which come from the distortion $\phi_1$, can exceed this one, and the formula then underestimates the error.

## The general rule

For a gently curved step, let $x$ run along the normal towards the lower terrace. Then $\nabla^2\phi=\phi''+\kappa\phi'$, and the projection acquires $W^2\kappa$ beside $v\tau$:

$$\langle u\rangle_w=\frac{a_1}{\lambda}\left(W\kappa+\frac{v\tau}{W}\right).$$

The terrace solution, extended to the step, is locally $u_{\rm step}+\bar g\,x+v|x|/2D$, where $\bar g$ is the mean of the two slopes. Smearing the sink replaces $|x|$ by $W\int\rho(s')|s-s'|ds'$, which returns to $|x|$ far from the front. The average over $w$ removes the odd term $\bar g\,x$ and leaves $\langle u\rangle_w=u_{\rm step}+a_2vW/D$. Therefore

$$u_{\rm step}=\frac{a_1W}{\lambda}\kappa+\left(\frac{a_1\tau}{\lambda W}-\frac{a_2W}{D}\right)v .$$

Matching this to $d_0\kappa+\beta v$ gives

$$\boxed{\lambda=\frac{a_1W}{d_0},\qquad \tau=\frac{W^2}{d_0}\left(\beta+\frac{a_2W}{D}\right)}$$

The terms left out, such as $D\kappa u'$ inside the front or the product of $\bar g\,x$ with $\phi_1$, change $u_{\rm step}$ at order $W^2$. The rule requires $W$ to be small compared with the terrace width, $x_s$ and the radius of curvature, and $v\tau/W$ and $\lambda u$ to be small. In the example $v\tau/W=0.11$ at $W=2$ nm. Unequal diffusivities on the two sides would break the symmetry used above.

Two limits are useful. For instantaneous attachment, $\beta=0$, the obvious rule gives $\tau=0$ and no usable evolution equation, whereas the corrected rule gives $\tau=a_2W^3/(Dd_0)$. For negligible desorption, $R\to x_s^2/(DL)$ becomes very large and $v\to FL$, whatever $\beta$ is. The velocity then cannot reveal the artificial resistance, although the coverage at the step is still wrong by $-a_2vW/D$. A convergence study without desorption should therefore follow the coverage or the relaxation of a meander.

The algorithm is as follows.

1. Choose $W$ and compute $\lambda$ and $\tau$ from the boxed rule.
2. Advance the height by a time step $\Delta t$, with diffusion implicit and the other terms explicit:
$$\left(1-\frac{\Delta t\,W^2}{\tau}\nabla^2\right)\phi^{\rm new}=\phi+\frac{\Delta t}{\tau}\left[-\frac{\sin2\pi\phi}{2\pi}+\lambda u(1-\cos2\pi\phi)\right].$$
3. Advance the coverage with the height just gained:
$$\left(1+\frac{\Delta t}{\tau_s}-\Delta t\,D\nabla^2\right)u^{\rm new}=u+\Delta t\,F-(\phi^{\rm new}-\phi).$$
4. Repeat at $W/2$ with $\Delta t/16$. The time-stepping error grows as $\Delta t/W^2$, so this reduction keeps the whole error proportional to $W^2$. The extrapolated result is then $[4v(W/2)-v(W)]/3$.

Started from the equilibrium coverage, $u=0$, with $W=2$ nm and $\Delta t=0.0005$ s, this scheme reaches 3.321 nm/s after 8 s, within 0.05 % of the travelling wave at the same $W$.

## Measured convergence

Errors in velocity, relative to the BCF value, with all physical parameters fixed:

| $W$ (nm) | Obvious $\tau$ | Corrected $\tau$ |
|---|---:|---:|
| 4 | +12.8 % | −3.43 % |
| 2 | +6.88 % | −0.85 % |
| 1 | +3.54 % | −0.21 % |
| 0.5 | +1.79 % | −0.05 % |

The order measured from the last two rows is $\log_2(3.539/1.793)=0.98$ without the correction and 1.99 with it. Extrapolating the corrected values at 2 and 1 nm gives $(4\times3.34422-3.32297)/3=3.3513$ nm/s, within 0.003 % of BCF.

The artificial resistance can also be read from the uncorrected runs, by asking which $\beta$ in the BCF problem would give the same velocity. In units of $W/D$ it extrapolates to $-0.649$ at $W=0$, against $-a_2=-0.650$.

A 1 % error allows $W=2.15$ nm with the correction; a run at that width gave −0.98 %. Without it, proportional scaling from the last row requires $W=0.28$ nm. In two dimensions, at a fixed number of grid points per $W$, the ratio $(2.15/0.28)^2$ means about 59 times fewer points.

A meander tests curvature and attachment together. Let all steps be displaced in phase by $\zeta e^{iky+\sigma t}$. The coverage perturbation at each edge, per unit $\zeta$, is $d_0k^2+\beta\sigma-u_0'$, where $u_0'$ is the slope of the straight-train solution there. The slopes at the two edges are opposite, so this part produces equal gradients at both edges and cancels from the mass balance. Displacing an edge also changes the straight-train slope there by $u_0''$ per unit $\zeta$; since $u_0''=(\beta v-u_\infty)/x_s^2$ at both edges, this cancels too. The common part gives, for quasi-static step motion,

$$\sigma=-\frac{M d_0k^2}{1+M\beta},\qquad M=2D\Lambda\tanh\frac{\Lambda L}{2},\qquad \Lambda^2=k^2+\frac{1/\tau_s+\sigma}{D}.$$

For a 100 nm wavelength $M=285$ nm/s and $\sigma=-0.087$ s⁻¹; with step motion retained the BCF value is −0.0865 s⁻¹. Too small a $\beta$ lowers the denominator and speeds the decay. At $W=2$ nm the phase-field rate is 13.7 % too large in magnitude with the obvious $\tau$ and 2.1 % too small with the corrected one. At 0.5 nm the deviations are 3.5 % and 0.16 %.

Curvature alone is tested by a stationary circular island, for which $u$ should equal $d_0/R_i$ at radius $R_i$. The computed ratio $uR_i/d_0$ is 1.001 at $R_i=10W$.

## Beside a real surface

The parameters are illustrative. The temperature and adatom lifetime are of the order expected for gallium on GaN(0001) near 1050 K without a metallic wetting layer, but the diffusivity is not. With an attempt frequency of $10^{13}$ s⁻¹, 2000 nm²/s corresponds to a hopping barrier of about 1.7 eV, whereas calculated barriers for gallium on the bare surface are near 0.4 eV and would make $D$ about a million times larger. With such a $D$, $x_s$ would be tens of micrometres, the train would be in the limit $v\to FL$, and the artificial resistance would change the velocity by only about one part in $10^7$. The example therefore tests the method; it does not predict GaN growth. The capillary length follows from $d_0=c_{\rm eq}\Omega\tilde\gamma/k_BT$, with equilibrium coverage $c_{\rm eq}=0.1$, site area $\Omega=0.09$ nm² and step stiffness $\tilde\gamma=1$ eV/nm. The coverage is a high choice, and the growth rate, 0.067 ML/s, is slow for molecular-beam epitaxy. Nitrogen kinetics are not modelled. At fixed gross flux and $c_{\rm eq}$, a 5 K rise with a 2.6 eV desorption barrier cuts the net flux from 0.100 to 0.051 ML/s and so roughly halves the velocity. That outweighs every width error in the table. An extra 0.1 eV barrier for adatoms descending a step, an Ehrlich-Schwoebel barrier, would lower $v$ by about 9 %. It affects the meander much more: for impermeable steps it slows the decay at 100 nm from −0.087 to −0.053 s⁻¹, and a 0.2 eV barrier makes a 200 nm meander grow instead of decay. About 11 % of sites are occupied at mid-terrace, which the dilute model ignores. Thermal wandering of an isolated step that is periodic over 100 nm has an rms size of 0.87 nm, and a 100 nm stretch of a longer step wanders more; the noiseless equations omit this.

The width that suits this straight train does not carry over to a growth spiral. Its core can bend as tightly as the critical radius $d_0/u_\infty=3.3$ nm, the limit for coverage not depleted by nearby steps, and there $W=2$ nm is no longer small. At that radius the linear curvature law itself falls short: the exponential Gibbs-Thomson relation gives a coverage shift about 17 % larger. A spiral calculation therefore needs its own convergence study in $W$. The complete numerical output follows.

## Numbers as computed

```
temperature 1050 K, kT 0.09048 eV
D 2000 nm2/s, lifetime 0.3 s, x_s 24.495 nm
net flux 0.1 ML/s, gross flux 0.4333 ML/s
terrace 50 nm, beta 0.001 s/nm, D*beta 2.00 nm
equilibrium coverage 0.1, site area 0.09 nm2
stiffness 1.0 eV/nm, capillary length d0 0.09947 nm
F*tau_s 0.0300 ML, critical radius d0/(F tau_s) 3.316 nm
a1 0.202642, 2G/pi 0.583122, K 0.066793, a2 0.649914
second-moment sum r2 2.93480
BCF velocity 3.35140 nm/s, quasi-static 3.35133 nm/s
BCF growth rate v/L 0.06703 ML/s
BCF meander rate at 100 nm: -0.086516 1/s
W 4.0 nm: lambda 8.1491, tau naive 0.16086 s, corrected 0.36994 s
W 2.0 nm: lambda 4.0746, tau naive 0.04021 s, corrected 0.06635 s
W 1.0 nm: lambda 2.0373, tau naive 0.01005 s, corrected 0.01332 s
W 0.5 nm: lambda 1.0186, tau naive 0.00251 s, corrected 0.00292 s
naive W 4.0 nm: v 3.78092 nm/s (+12.816 %), sigma -0.109513 1/s (+26.582 %)
naive W 2.0 nm: v 3.58187 nm/s (+6.877 %), sigma -0.098362 1/s (+13.693 %)
naive W 1.0 nm: v 3.47001 nm/s (+3.539 %), sigma -0.092559 1/s (+6.986 %)
naive W 0.5 nm: v 3.41149 nm/s (+1.793 %), sigma -0.089570 1/s (+3.530 %)
naive last order: v 0.981, sigma 0.985
corrected W 4.0 nm: v 3.23642 nm/s (-3.431 %), sigma -0.081203 1/s (-6.141 %)
corrected W 2.0 nm: v 3.32297 nm/s (-0.848 %), sigma -0.084667 1/s (-2.137 %)
corrected W 1.0 nm: v 3.34422 nm/s (-0.214 %), sigma -0.085993 1/s (-0.604 %)
corrected W 0.5 nm: v 3.34959 nm/s (-0.054 %), sigma -0.086379 1/s (-0.158 %)
corrected last order: v 1.987, sigma 1.934
artificial resistance *D/W at W 4,2,1,0.5 nm: -0.5084 -0.5759 -0.6119 -0.6306
its extrapolation to W=0: -0.64936
predicted second-order v error at W 0.5 nm -0.0543 %
extrapolated v from W 2 and 1 nm 3.35130 nm/s (-0.0030 %)
W for 1 % error in v: naive 0.279 nm, corrected 2.151 nm
fresh run at the corrected width: error -0.980 %
critical island u*R/d0: R=10W 1.00084, R=20W 1.00017
time marching W 2 nm, dt 0.0005 s, to 8.0 s: v 3.32144 nm/s
neglected: site blocking, mid-terrace coverage 0.1130
neglected: 0.1 eV Ehrlich-Schwoebel barrier changes v by -8.75 %
neglected: nonlinear Gibbs-Thomson at critical radius +16.6 %
neglected: terrace nucleation barrier 283 kT
neglected: thermal step wandering over 100 nm, rms 0.868 nm
neglected: +5 K with 2.6 eV desorption barrier, net flux 0.0514 ML/s
```
